**Diffuse-film conductivity: cancellation-free series and switching point**

The program evaluates \(F=\sigma_{\rm film}/\sigma_{\rm bulk}\) for a film with fully diffuse surfaces, where \(\kappa\) is thickness divided by bulk mean free path. It asserts that the closed form with the exponential integrals \(E_3\) and \(E_5\) agrees with a depth-and-angle average of the Boltzmann solution, and that the series remainder is bounded by the first omitted term in the cases tried. It also asserts the derived rounding bound for the direct expression in single and double precision, and that shifting the balanced switch by a factor of three worsens the error for series kept through \(m=4\) and \(m=8\). With terms through \(m=16\) and a switch at \(\kappa=1\), the worst relative error on 900 points from \(10^{-12}\) to 50 is \(3.8\times10^{-16}\). The direct expression can lose every digit near \(\kappa=2\times10^{-9}\) in double precision and near \(7\times10^{-5}\) in single precision. Two cases with rough tungsten parameters give \(F=0.367\) for a 5 nm film at 300 K and \(F=0.0055\) for an idealized pure lamella near 4 K. Separate estimates show that neglected grain boundaries nearly double the film's resistivity, and that specular reflection of grazing carriers could raise the lamella's conductivity about ninefold.

## Verification by program

```python
# Result under test: conductivity ratio F = sigma_film / sigma_bulk of a film with
# fully diffuse surfaces, kappa = thickness / bulk mean free path:
#   F = 1 - 3/(2 kappa) [1/4 - E3(kappa) + E5(kappa)]
# and its small-kappa series, which has no cancellation of large terms.
# E3, E5: exponential integrals; u = |cos(angle to the film normal)|;
# roundoff: unit roundoff; last: highest series index m that is kept.
import math
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expn

mp.dps = 60
ROUND64, ROUND32 = 2.0**-53, 2.0**-24


def integrals_3_5(kappa):
    """E3 and E5 in high precision, by recurrence from E1."""
    x = mpf(float(kappa))
    value, found = mp.e1(x), {}
    for n in range(1, 5):
        value = (mp.exp(-x) - x * value) / n
        found[n + 1] = value
    return found[3], found[5]


def reference(kappa):
    e3, e5 = integrals_3_5(kappa)
    return 1 - 3 / (2 * mpf(float(kappa))) * (mpf(1) / 4 - e3 + e5)


def series(k, last=16, log=math.log, euler=float(np.euler_gamma)):
    one = k / k
    big_log = -log(k)
    tail = 0 * one
    for m in range(last, 4, -1):
        tail += 3 * one * (-1)**m * k**(m - 1) / (
            math.factorial(m) * (m - 2) * (m - 4))
    return (0.75 * k * (big_log + 1 - euler) + k * k / 2
            - k**3 / 16 * (big_log + 31 * one / 12 - euler) + tail)


def direct(kappa, e3, e5, kind=np.float64):
    k, a, b = kind(kappa), kind(e3), kind(e5)
    return float(kind(1) - kind(1.5) / k * (kind(0.25) - a + b))


def direct_library(kappa):
    return direct(kappa, expn(3, kappa), expn(5, kappa))


def direct_best(kappa, bits, kind):
    """Direct expression fed with correctly rounded E3 and E5."""
    e3, e5 = integrals_3_5(kappa)
    with mp.workprec(bits):
        a, b = float(+e3), float(+e5)
    return direct(kappa, a, b, kind)


def stable(kappa):
    return series(kappa) if kappa <= 1 else direct_library(kappa)


def relative_error(value, exact):
    return float(abs(mpf(float(value)) - exact) / exact)


# --- Boltzmann solution and its depth and angle average
z, mfp, cosine = sp.symbols("z mfp cosine", positive=True)
response = 1 - sp.exp(-z / (mfp * cosine))
assert sp.simplify(mfp * cosine * sp.diff(response, z) + response - 1) == 0
assert response.subs(z, 0) == 0

nodes, weights = np.polynomial.legendre.leggauss(240)
half = (nodes + 1) / 2
cubed, cubed_weight = half**3, 1.5 * half**2 * weights
for k in (0.25, 0.01):
    profile = -np.expm1(-k * cubed[None, :] / cubed[:, None])
    average = 1.5 * np.sum(cubed_weight * (1 - cubed**2)
                           * (profile @ cubed_weight))
    assert relative_error(average, reference(k)) < 1e-7

# --- series against the closed form: remainder and first omitted term
# The smallest omitted term is near 1e-65, hence the 100 working digits.
with mp.workdps(100):
    for start_value in (0.001, 0.5, 2.0):
        k = mpf(start_value)
        exact = reference(start_value)
        for last in (4, 7, 12, 16):
            m = last + 1
            omitted = 3 * k**(m - 1) / (math.factorial(m) * (m - 2) * (m - 4))
            remainder = abs(exact - series(k, last, mp.log, mp.euler))
            assert 0.5 * omitted < remainder <= omitted

# --- cancellation error of the direct expression
envelope_use = {}
for name, bits, kind, roundoff, low in (
        ("double", 53, np.float64, ROUND64, 1e-9),
        ("single", 24, np.float32, ROUND32, 1e-4)):
    used = []
    for k in np.geomspace(low, 0.099, 500):
        k = float(kind(k))
        error = abs(mpf(direct_best(k, bits, kind)) - reference(k))
        used.append(float(error) / (9 * roundoff / (16 * k) + 3 * roundoff))
    envelope_use[name] = max(used)
    assert 0.5 < max(used) <= 1.0


def total_loss_point(roundoff):
    return brentq(lambda k: 9 * roundoff / (16 * k * series(k)) - 1,
                  1e-12, 0.1, xtol=1e-15)


loss64, loss32 = total_loss_point(ROUND64), total_loss_point(ROUND32)
for centre, bits, kind in ((loss64, 53, np.float64), (loss32, 24, np.float32)):
    near = [float(kind(k)) for k in centre * np.geomspace(0.8, 1.25, 200)]
    worst = max(relative_error(direct_best(k, bits, kind), reference(k))
                for k in near)
    assert 0.3 < worst < 2.0


# --- switching point from balancing truncation against cancellation
def balance_point(last, roundoff):
    product = math.factorial(last + 1) * (last - 1) * (last - 3)
    return (3 * roundoff / 16 * product)**(1 / (last + 1))


grid = [float(k) for k in np.geomspace(1e-5, 3.5, 700)]
grid_array = np.array(grid)
exact_grid = [reference(k) for k in grid]
direct_error = np.array([relative_error(direct_library(k), f)
                         for k, f in zip(grid, exact_grid)])
switch_table = []
for last in (4, 8, 12, 16):
    series_error = np.array([relative_error(series(k, last), f)
                             for k, f in zip(grid, exact_grid)])

    def worst_at(switch):
        return np.where(grid_array <= switch, series_error, direct_error).max()

    point = balance_point(last, ROUND64)
    switch_table.append((last, point, worst_at(point)))
    if last <= 8:
        assert worst_at(point) < worst_at(point / 3)
        assert worst_at(point) < worst_at(point * 3)

stable_worst = max(relative_error(stable(float(k)), reference(k))
                   for k in np.geomspace(1e-12, 50, 900))
assert stable_worst < 16 * ROUND64
jump = abs(series(1.0) - direct_library(1.0)) / series(1.0)
assert jump < 16 * ROUND64


# --- physical estimates beyond the fully diffuse model
def angle_response(u, kappa, diffuse):
    lost = -np.expm1(-kappa / u)
    amplitude = diffuse / (diffuse + (1 - diffuse) * lost)
    return 1 - amplitude * u / kappa * lost


def film(kappa, diffuse=lambda u: 1 + 0 * u, count=400, top=1.0):
    x, w = np.polynomial.legendre.leggauss(count)
    s = (x + 1) / 2
    u = top * s**3
    return 1.5 * np.sum(top * 1.5 * s**2 * w * (1 - u**2)
                        * angle_response(u, kappa, diffuse(u)))


# specular part checked by following repeated bounces between the surfaces
u_test, k_test, p_test, start = 0.37, 0.25, 0.6, 0.0
for bounce in range(300):
    start = p_test * (1 - (1 - start) * math.exp(-k_test / u_test))
followed = np.sum(weights / 2 * (1 - (1 - start)
                                 * np.exp(-k_test * half / u_test)))
assert abs(followed - angle_response(u_test, k_test, 1 - p_test)) < 1e-12

# ellipsoid: energy-shell integral in ordinary angles against a rescaled kappa
speed_ratio = 1.2
mass_z = 1 / speed_ratio**2
for k in (0.25, 0.001):
    c = cubed
    radius = 1 / np.sqrt(1 - c**2 + c**2 / mass_z)
    shell = cubed_weight * radius**5 * (1 - c**2)
    ratio = np.sum(shell * angle_response(radius * c / mass_z, k, 1.0))
    assert abs(ratio / np.sum(shell) / stable(k / speed_ratio) - 1) < 1e-6

rho_bulk, mfp_film = 5.0, 20.0              # microohm cm, nm
product = rho_bulk * mfp_film               # microohm cm nm
product_si = product * 1e-17                # ohm m^2
k_fermi = math.sqrt(3 * math.pi**2 * const.hbar
                    / (const.e**2 * product_si)) * 1e-9     # 1/nm
azimuth = 2 * math.pi * half
solid_angle = np.sum(weights * (1 - nodes**2)) * np.sum(
    math.pi * weights * np.cos(azimuth)**2)
surface_sum = (const.e**2 / (4 * math.pi**3 * const.hbar)
               * (k_fermi * 1e9)**2 * solid_angle)
assert abs(surface_sum * product_si - 1) < 1e-10

roughness, constant_p = 0.3, 0.2


def rough_diffuse(u):
    return -np.expm1(-(2 * k_fermi * roughness * u)**2)


def discrete_angles(kappa, thickness):
    spacing = math.pi / (k_fermi * thickness)
    u = spacing * np.arange(1, int(1 / spacing) + 1)
    return (np.sum((1 - u**2) * angle_response(u, kappa, 1.0))
            / np.sum(1 - u**2)), spacing


print("DIRECT EXPRESSION AND SERIES (dimensionless)")
for k in (1e-3, 1e-6, 1e-8, 1e-9):
    print(f"kappa {k:.0e}: direct {direct_library(k):.8e}"
          f"  series {series(k):.8e}")
print(f"all digits lost, double: kappa = {loss64:.2e}")
print(f"all digits lost, single: kappa = {loss32:.2e}")
for name, used in envelope_use.items():
    print(f"largest error / derived bound, {name}: {used:.2f}")
print("SWITCHING, double precision")
for last, point, worst in switch_table:
    print(f"last m {last:2d}: switch {point:.3e}, worst rel. error {worst:.1e}")
print(f"single precision, last m 9: switch {balance_point(9, ROUND32):.3f}")
print(f"final rule, switch 1, last m 16: worst rel. error {stable_worst:.1e}")
print(f"relative jump at switch: {jump:.1e}; F(1) = {stable(1.0):.10f}")

print("TUNGSTEN, rough parameters")
print(f"resistivity x mean free path = {product:.0f} microohm cm nm")
print(f"effective k_F = {k_fermi:.2f} 1/nm")
for label, thickness, path in (("film 300 K", 5.0, mfp_film),
                               ("lamella 4 K", 1000.0, 1e6)):
    k = thickness / path
    f = stable(k)
    bulk = product / path
    assert abs(film(k) / f - 1) < 1e-8
    leading = 0.75 * k * (math.log(1 / k) + 1 - np.euler_gamma)
    quantum, spacing = discrete_angles(k, thickness)
    rough = film(k, rough_diffuse)
    shift = abs(film(k, rough_diffuse, 800) / rough - 1)
    assert shift < 1e-6
    near = [float(np.float32(q)) for q in k * np.linspace(0.99, 1.01, 200)]
    single = max(relative_error(direct_best(q, 24, np.float32), reference(q))
                 for q in near)
    print(f"{label}: d = {thickness:.0f} nm, lambda = {path:.0f} nm,"
          f" kappa = {k:.3g}")
    print(f"  F = {f:.8f}; leading term alone = {leading:.8f}")
    print(f"  bulk {bulk:.4g}, film {bulk / f:.4g} microohm cm")
    print(f"  double direct rel. error = "
          f"{relative_error(direct_library(k), reference(k)):.1e}")
    print(f"  single direct worst rel. error nearby = {single:.1e}")
    print(f"  share of F from u < 0.1 = {film(k, top=0.1) / f:.3f}")
    print(f"  F ratio, roughness {roughness} nm: {rough / f:.3f}"
          f" (mesh shift {shift:.0e})")
    fixed = film(k, lambda u: 1 - constant_p + 0 * u)
    print(f"  F ratio, constant specularity {constant_p}: {fixed / f:.3f}")
    print(f"  F ratio, discrete angles (step {spacing:.2e}): {quantum / f:.3f}")
    print(f"  F ratio, normal velocity x {speed_ratio}:"
          f" {stable(k / speed_ratio) / f:.3f}")

reflection, grain, hot = 0.3, 5.0, 373.0
kappa_film = 5.0 / mfp_film
alpha = mfp_film / grain * reflection / (1 - reflection)
grain_factor = 3 * np.sum(weights / 2 * half**3 / (half + alpha))
with_grains = grain_factor * stable(kappa_film / grain_factor)
hot_ratio = hot / 300 * stable(kappa_film) / stable(kappa_film * hot / 300)
print(f"film, grains {grain:.0f} nm, reflection {reflection}:"
      f" resistivity x {stable(kappa_film) / with_grains:.2f}")
print(f"film at {hot:.0f} K, bulk resistivity ~ T:"
      f" resistivity x {hot_ratio:.3f}")
print("done: every assertion held")
```

Printed output:

```
DIRECT EXPRESSION AND SERIES (dimensionless)
kappa 1e-03: direct 5.49840415e-03  series 5.49840415e-03
kappa 1e-06: direct 1.06787763e-05  series 1.06787217e-05
kappa 1e-08: direct 1.37916455e-07  series 1.41325988e-07
kappa 1e-09: direct -4.11070076e-08  series 1.58595376e-08
all digits lost, double: kappa = 2.02e-09
all digits lost, single: kappa = 6.67e-05
largest error / derived bound, double: 0.98
largest error / derived bound, single: 0.97
SWITCHING, double precision
last m  4: switch 1.496e-03, worst rel. error 1.1e-11
last m  8: switch 8.626e-02, worst rel. error 8.1e-15
last m 12: switch 4.205e-01, worst rel. error 4.3e-16
last m 16: switch 1.022e+00, worst rel. error 4.0e-16
single precision, last m 9: switch 1.069
final rule, switch 1, last m 16: worst rel. error 3.8e-16
relative jump at switch: 0.0e+00; F(1) = 0.6838565946
TUNGSTEN, rough parameters
resistivity x mean free path = 100 microohm cm nm
effective k_F = 11.03 1/nm
film 300 K: d = 5 nm, lambda = 20 nm, kappa = 0.25
  F = 0.36710730; leading term alone = 0.33920226
  bulk 5, film 13.62 microohm cm
  double direct rel. error = 2.2e-17
  single direct worst rel. error nearby = 4.5e-07
  share of F from u < 0.1 = 0.329
  F ratio, roughness 0.3 nm: 1.139 (mesh shift 2e-14)
  F ratio, constant specularity 0.2: 1.185
  F ratio, discrete angles (step 5.70e-02): 0.927
  F ratio, normal velocity x 1.2: 0.901
lamella 4 K: d = 1000 nm, lambda = 1000000 nm, kappa = 0.001
  F = 0.00549840; leading term alone = 0.00549790
  bulk 0.0001, film 0.01819 microohm cm
  double direct rel. error = 5.7e-12
  single direct worst rel. error nearby = 5.6e-03
  share of F from u < 0.1 = 0.754
  F ratio, roughness 0.3 nm: 9.451 (mesh shift 2e-14)
  F ratio, constant specularity 0.2: 1.394
  F ratio, discrete angles (step 2.85e-04): 0.963
  F ratio, normal velocity x 1.2: 0.854
film, grains 5 nm, reflection 0.3: resistivity x 1.91
film at 373 K, bulk resistivity ~ T: resistivity x 1.105
done: every assertion held
```
